# Substrate loss at mean ion energies below the sputtering threshold

To set the bias for the ion step of a plasma atomic-layer etch, one must decide which energy to compare with the sputtering threshold of the substrate. If the mean ion energy were enough, a bias giving 30 eV on average would be safe for a substrate with a 40 eV threshold, however long the exposure. The following case shows that it is not enough, and that the upper part of the energy distribution settles the matter.

## A counter-example

Take argon ions on TiO2, with rough, round parameters. The modified surface layer has a removal threshold of 20 eV, and the unmodified substrate has a threshold $E_{\rm th}=40$ eV. Let the substrate yield, in TiO2 formula units per ion, be

$$
Y(E)=\begin{cases}A\left(\sqrt E-\sqrt{E_{\rm th}}\right), & E>E_{\rm th},\\ 0, & E\le E_{\rm th},\end{cases}
\qquad A=0.02\ \text{eV}^{-1/2}.
$$

The ions are singly charged and cross an rf sheath without collisions. They enter at a constant rate, and the sheath voltage varies sinusoidally. If the voltage hardly changes while an ion crosses, the ion arrives with the energy set by the voltage at that moment:

$$
E=\bar E+W\cos\varphi,\qquad \bar E=30\ \text{eV},\quad W=20\ \text{eV}.
$$

The phase $\varphi$ is uniformly distributed, $\bar E$ is the mean energy and $W$ the half-width. The energies run from 10 to 50 eV. Since the cosine is even, it suffices to take $\varphi$ uniform on $(0,\pi)$, with density $1/\pi$. The energy density is then

$$
f(E)=\frac1\pi\left|\frac{d\varphi}{dE}\right|=\frac{1}{\pi W\sin\varphi}
=\frac{1}{\pi\sqrt{W^2-(E-\bar E)^2}} .
$$

It is largest near the two edges, because the voltage changes slowly near its extremes.

**Share above threshold.** The condition $E>E_{\rm th}$ means $\cos\varphi>(E_{\rm th}-\bar E)/W$, or $\varphi<\varphi_c$ with

$$
\cos\varphi_c=\frac{E_{\rm th}-\bar E}{W}=\frac{40-30}{20}=0.5,\qquad \varphi_c=60^\circ .
$$

The share of ions above threshold is $\varphi_c/\pi=1/3$. By symmetry another third lies below 20 eV and, with a sharp threshold, cannot remove even the modified layer.

**Mean yield.** Only phases below $\varphi_c$ contribute:

$$
\langle Y\rangle=\frac A\pi\int_0^{\varphi_c}\left(\sqrt{\bar E+W\cos\varphi}-\sqrt{E_{\rm th}}\right)d\varphi .
$$

The second term integrates to $\varphi_c\sqrt{E_{\rm th}}$. In the first, use $\cos\varphi=1-2\sin^2(\varphi/2)$ and take out the top energy $\bar E+W$:

$$
\bar E+W\cos\varphi=(\bar E+W)\left[1-m\sin^2(\varphi/2)\right],\qquad m=\frac{2W}{\bar E+W}.
$$

With $\theta=\varphi/2$ and $d\varphi=2\,d\theta$, this gives

$$
\langle Y\rangle=\frac A\pi\left[2\sqrt{\bar E+W}\;\mathcal E\!\left(\tfrac{\varphi_c}{2}\,\Big|\,m\right)-\varphi_c\sqrt{E_{\rm th}}\right],
\qquad
\mathcal E(\alpha|m)=\int_0^\alpha\sqrt{1-m\sin^2\theta}\,d\theta .
$$

Here $\mathcal E$ is the incomplete elliptic integral of the second kind. The formula holds when the threshold lies within the energy range and $W\le\bar E$, so that no energy is negative. For the example $m=40/50=0.8$, and

$$
\langle Y\rangle=\frac{0.02}{\pi}\left[2\sqrt{50}\;\mathcal E\!\left(\tfrac{\pi}{6}\,\Big|\,0.8\right)-\tfrac{\pi}{3}\sqrt{40}\right]=0.00329\ \text{per ion}.
$$

Averaging $Y$ directly over 20,000 equally spaced phases gives the same value. The yield at the mean energy, by contrast, is $Y(30\ \text{eV})=0$. The faulty step is the replacement of $\langle Y(E)\rangle$ by $Y(\langle E\rangle)$: ions below threshold contribute nothing, but they do not put back what the others remove.

**Depth lost.** Suppose that in each cycle the substrate is exposed for 20 s after the modified layer has gone. An ion current density of 0.2 mA/cm² is a flux of $1.248\times10^{15}$ cm⁻² s⁻¹. The number of formula units lost per cycle is flux times time times mean yield:

$$
(1.248\times10^{15})(20)(0.00329)\approx8.2\times10^{13}\ \text{cm}^{-2}.
$$

A density of 4.2 g/cm³ and a formula mass of 79.87 g/mol give $3.167\times10^{22}$ formula units per cm³. Division gives $2.6\times10^{-9}$ cm, or 0.026 nm per cycle. In 100 cycles the loss is 2.6 nm, where the mean energy alone would have predicted none.

## The general statement and its proof

Let $Y(E)$ be any yield that vanishes for $E\le E_{\rm th}$ and is positive and increasing above. Let each ion be counted once in the energy distribution, and let $P$ denote probability in it. Then

$$
\langle Y\rangle>0\quad\text{if and only if}\quad P(E>E_{\rm th})>0 .
$$

Suppose first that $P(E>E_{\rm th})>0$. The events $E>E_{\rm th}+1/k$, for $k=1,2,3,\dots$ in units of 1 eV, grow with $k$, and their union is the event $E>E_{\rm th}$. Their probabilities therefore tend to $P(E>E_{\rm th})$, so at least one is positive. Call its margin $\varepsilon=1/k$. Since $Y$ is nowhere negative, the other ions can be dropped from the average; since $Y$ increases above threshold, each remaining ion yields at least $Y(E_{\rm th}+\varepsilon)$. Hence

$$
\langle Y\rangle\ \ge\ Y(E_{\rm th}+\varepsilon)\,P(E>E_{\rm th}+\varepsilon)\ >\ 0 .
$$

Conversely, if $P(E>E_{\rm th})=0$, then $Y=0$ with probability one and the average vanishes. The mean energy appears nowhere in the argument.

For the sinusoidal slow sheath, the condition for zero loss is $\bar E+W\le E_{\rm th}$. With the mean held at 30 eV and the threshold at 40 eV, the half-width may not exceed 10 eV. Here and below the mean and the width are treated as independent. On an insulating film under a sinusoidal bias they are not: zero net current with Boltzmann electrons of temperature $T_e$ (in eV) requires a mean sheath voltage $T_e\left[\ln\sqrt{M/2\pi m_e}+\ln I_0(W/T_e)\right]$, with $M$ the ion mass, $m_e$ the electron mass and $I_0$ the modified Bessel function. For $T_e=3$ eV and an entry energy $T_e/2$, a half-width of 20 eV gives the mean of 30 eV used above, but 10 eV gives only 21 eV, and the top edge reaches 40 eV at a half-width just under 15 eV.

## What the mean energy does determine

For the square-root yield law, the mean limits the loss from above. Start from a square:

$$
0\le\left(\sqrt E-2\sqrt{E_{\rm th}}\right)^2=E-4\sqrt{E\,E_{\rm th}}+4E_{\rm th}.
$$

Dividing by $4\sqrt{E_{\rm th}}$ and rearranging gives $\sqrt E-\sqrt{E_{\rm th}}\le E/(4\sqrt{E_{\rm th}})$. Thus $Y(E)\le AE/(4\sqrt{E_{\rm th}})$ above threshold, and below it the inequality is obvious because $Y=0$. Averaging gives

$$
0\le\langle Y\rangle\le\frac{A\bar E}{4\sqrt{E_{\rm th}}} .
$$

For $\bar E<E_{\rm th}$ both ends can be reached. The lower one is reached whenever no ion exceeds the threshold, for example with all ions at $\bar E$. The upper one needs every ion at an energy where the inequality is an equality, namely 0 or $4E_{\rm th}=160$ eV, with a share $\bar E/(4E_{\rm th})$ at 160 eV to give the right mean. A numerical search over all distributions with mean 30 eV, on a grid from 0 to 400 eV in steps of 0.5 eV, found these same two energies. The bound is 0.0237 per ion, about seven times the yield of the sinusoidal sheath. A mean of 30 eV is thus compatible with any loss between these limits, since mixing the two extreme distributions gives every value between.

## Width and onset

Keep $\bar E<E_{\rm th}$ fixed and increase $W$ beyond $E_{\rm th}-\bar E$. In differentiating the phase integral, the moving limit $\varphi_c$ contributes nothing, because $Y=0$ there. What remains is

$$
\frac{d\langle Y\rangle}{dW}=\frac1\pi\int_0^{\varphi_c}\frac{A\cos\varphi}{2\sqrt E}\,d\varphi>0,
$$

since $\cos\varphi\ge(E_{\rm th}-\bar E)/W>0$ over the whole range. At a mean of 30 eV, half-widths of 12, 15 and 25 eV give mean yields of 0.0004, 0.0014 and 0.0053 per ion.

This growth is not a general property of spreading. Above threshold the square-root law is concave, so by Jensen's inequality a spread that stays there lowers the mean yield. At a mean of 60 eV, a half-width of 20 eV reduces it from 0.0284 to 0.0273.

Just past onset, let $\delta=\bar E+W-E_{\rm th}$ be the overshoot of the top edge and $u=\bar E+W-E$ the distance of an ion from that edge. Then

$$
W^2-(E-\bar E)^2=u(2W-u)\approx2Wu,\qquad
Y\approx\frac{A(E-E_{\rm th})}{2\sqrt{E_{\rm th}}}=\frac{A(\delta-u)}{2\sqrt{E_{\rm th}}},
$$

for $\delta\ll2W$ and $\delta\ll E_{\rm th}$. Therefore

$$
\langle Y\rangle\approx\frac{A}{2\pi\sqrt{2WE_{\rm th}}}\int_0^\delta\frac{\delta-u}{\sqrt u}\,du .
$$

The integral is $2\delta^{3/2}-\tfrac23\delta^{3/2}=\tfrac43\delta^{3/2}$, so

$$
\langle Y\rangle\approx\frac{2A}{3\pi}\,\frac{\delta^{3/2}}{\sqrt{2WE_{\rm th}}} .
$$

The loss starts continuously, with zero slope in $\delta$. For the example $\delta=10$ eV is not very small, yet the estimate, 0.00336, is only 2% above the full result. Two errors oppose each other: replacing $2W-u$ by $2W$ makes the density too small, while the straight-line yield lies above the concave true one.

## The same voltage at a higher frequency

Now keep the mean sheath voltage (28.5 V), its 20 V amplitude and the sheath width $s$ fixed, and change the frequency. Ions enter with 1.5 eV. The Child law, $s^2=\tfrac49\varepsilon_0\sqrt{2e/M}\,V_0^{3/2}/J$, with the mean voltage $V_0$, the ion mass $M$ and the current density $J=0.2$ mA/cm², gives $s=0.81$ mm, and the voltage drop at depth $x$ is taken as $V(t)(x/s)^{4/3}$.

An estimate follows from the unperturbed motion of an ion that starts at rest. Its speed is $v(x/s)^{2/3}$, with $v$ the speed at the wall, so $x=s(t/\tau)^3$ with $\tau=3s/v$. The oscillating field has amplitude $\tfrac43(W/s)(x/s)^{1/3}$ in energy per length. Multiplying by the speed gives the rate of energy gain, which is integrated over the crossing:

$$
\Delta E=\int_0^\tau\frac{4W}{\tau}\left(\frac t\tau\right)^3\cos(\omega t+\varphi_0)\,dt
\approx\frac{4W}{\omega\tau}\sin(\omega\tau+\varphi_0),\qquad \omega\tau\gg1 .
$$

The last form is the boundary term of an integration by parts; the remainder is smaller by a factor of order $1/(\omega\tau)$. The half-width thus falls from $W$ to about $4W/(\omega\tau)$.

At 13.56 MHz this estimate is 4.6 eV with $v$ taken at 30 eV ($\omega\tau\approx17$), or 4.5 eV with the 28.5 eV of an ion that starts strictly at rest. Numerical integration of the ion motion, with the 1.5 eV entry energy included, gives 4.9 eV. The computed energies run from 25.3 to 35.0 eV, all below threshold, and the yield is zero. The mean is 30.9 eV, slightly higher than in the slow limit, so here the distribution with the higher mean is the harmless one. The Child law leaves out the electrons in the sheath, so the width is only rough. At 0.6, 0.8, 1.5 and 2 times this width all ions still stay below 40 eV (at 0.4 times it the top edge reaches 43 eV and the loss returns), but the small shift of the mean can have either sign: at 0.8 times the width the mean is 29.5 eV. At 0.4 MHz the ions still follow the voltage closely, and the yield is 0.2% below the slow limit.

## How far the numbers can be trusted

The parameters are meant for the argon-ion step of a TiO2 etch, but they are rough inputs, and the 20 s on bare substrate is a deliberately long overexposure. The loss is proportional to that time, to the current and to $A$. The threshold matters more: 35 eV instead of 40 eV nearly doubles the mean yield, and 45 eV cuts it to about a third.

Real sheaths are not free of collisions. At 5 mTorr and 300 K, with a rough cross-section of $10^{-14}$ cm², about 12% of the ions collide on the way. If these removed nothing and collisions were equally likely at all energies, the yield would fall by 12%; fast neutral atoms, left out here, could restore part of it. A real sheath also changes its width during the cycle, and the entering flux may vary; neither effect is sized here.

Nor is a real threshold perfectly sharp. A Gaussian spread of 4 eV in its value raises the mean yield by 9%. It also gives a single-energy 30 eV beam a yield of about $1.5\times10^{-5}$, some 240 times below that of the broad distribution with the same blurred threshold. Zero loss is therefore a statement about the sharp-threshold model.

Finally, the depth assumes that titanium and oxygen leave in the ratio 1:2. The loss per cycle is 8% of one layer of formula units. If all the atoms removed were oxygen, one cycle would take 12% of the oxygen in the top layer, so the surface composition could change well before the lost depth became noticeable.

## Values computed for the example and the checks

```
yield prefactor A: 0.02 per ion per sqrt(eV)
substrate threshold: 40 eV
modified-layer threshold: 20 eV
mean ion energy: 30 eV; half-width: 20 eV
energy range: 10 to 50 eV
share of ions above substrate threshold: 0.3333
share of ions below modified threshold: 0.3333
yield at the mean energy: 0.0 per ion
yield at the top energy: 0.01493 per ion
cut-off phase: 60.00 degrees
elliptic parameter m: 0.800
mean yield, closed form: 0.003292 per ion
mean yield, time sampling: 0.003292 per ion
mean yield, onset law: 0.003355 per ion
upper bound at this mean energy: 0.02372 per ion
bound reached by ions at: 0 and 160 eV
half-width 5 eV: mean yield 0.000000 per ion
half-width 10 eV: mean yield 0.000000 per ion
half-width 12 eV: mean yield 0.000387 per ion
half-width 15 eV: mean yield 0.001361 per ion
half-width 25 eV: mean yield 0.005330 per ion
half-width 30 eV: mean yield 0.007378 per ion
mean 60 eV, no spread: yield 0.02843 per ion
mean 60 eV, half-width 20 eV: 0.02732 per ion
ion current density: 0.2 mA/cm2
ion flux: 1.248e+15 per cm2 s
bare-substrate exposure: 20 s per cycle
TiO2 density: 4.2 g/cm3; formula mass: 79.87 g/mol
TiO2 formula units: 3.167e+22 per cm3
formula units lost per cycle: 8.219e+13 per cm2
substrate loss per cycle: 0.0260 nm
substrate loss in 100 cycles: 2.60 nm
electron temperature: 3.0 eV; entry energy: 1.5 eV
mean sheath voltage: 28.5 V; width: 0.811 mm
ion transit time at 0.4 MHz: 0.133 us
0.04 MHz: yield / slow-limit yield = 1.0000
0.4 MHz: yield / slow-limit yield = 0.9981
0.4 MHz: energies 10.13 to 49.96 eV
13.56 MHz: energies 25.30 to 35.00 eV
13.56 MHz: mean energy 30.86 eV; yield 0.0 per ion
13.56 MHz: half-width 4.85 eV; estimate 4.64 eV
gas: 5 mTorr, 300 K; cross-section 1e-14 cm2
ion free path: 6.21 mm; share colliding: 0.122
threshold blur (standard deviation): 4 eV
mean yield with blurred threshold: 0.003586 per ion
single-energy 30 eV beam, blurred threshold: 1.48e-05 per ion
threshold 35 eV instead: mean yield 0.006378 per ion
threshold 45 eV instead: mean yield 0.001109 per ion
loss per cycle as share of one layer: 0.0821
top-layer oxygen share lost if only O leaves: 0.1232
```
